# The Bernards-Malliaras drain current of an organic electrochemical transistor: a program that tests the result

```python
# Steady drain current of a p-type depletion-mode electrochemical transistor.
# Result under test (K = W d mu C/L, Vp = e p0/C, G = K Vp, 0 <= VG < Vp):
#   VG-Vp <= VD <= VG : I = K[(Vp-VG) VD + VD^2/2]
#   VD <= VG-Vp       : I = -K (Vp-VG)^2/2
#   VD >= VG          : I = G[VD - VG^2/(2 Vp)]   (doping cannot exceed p0)
# W, L, d: channel width, length, thickness; C: capacitance per volume;
# mu: hole mobility; p0: hole density where channel potential equals VG;
# VG, VD: gate and drain voltages against the source; I: current into drain.
# Lengths are in cm, so currents come out in A.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.optimize import brentq, fsolve

e = const.e
width, length, thick = 100e-4, 100e-4, 100e-7
cap, p0, mu = 40.0, 1.5e20, 2.0
VG, VD_lin, VD_sat, VD_pos = 0.2, -0.2, -0.6, 0.5
temperature = 298.0

Vp = e * p0 / cap
K = width * thick * mu * cap / length
G = e * p0 * mu * width * thick / length


def formula_current(vg, vd):
    if vd >= vg:
        return G * (vd - vg**2 / (2 * Vp))
    if vd >= vg - Vp:
        return K * ((Vp - vg) * vd + vd**2 / 2)
    return -K * (Vp - vg)**2 / 2


def hole_fraction(v, vg):
    """Hole density over p0 from the injected ion charge, kept in [0, 1]."""
    return np.clip((p0 - cap * (vg - v) / e) / p0, 0.0, 1.0)


def integrated_current(vg, vd):
    v = np.linspace(0.0, vd, 200001)
    conductivity = e * mu * p0 * hole_fraction(v, vg)
    return width * thick / length * trapezoid(conductivity, v)


# Clamped density integrated numerically, in all three regimes
for vg in (0.05, 0.2, 0.45):
    for vd in (-0.9, -0.6, -0.3, -0.1, 0.03, 0.5):
        a, b = integrated_current(vg, vd), formula_current(vg, vd)
        assert abs(a - b) < 1e-6 * G

# Differential equation with the current as an unknown
s = np.linspace(0, 1, 101)
bvp = solve_bvp(lambda x, v, q: q[0] / hole_fraction(v, VG),
                lambda va, vb, q: np.array([va[0], vb[0] - VD_lin]),
                s, (VD_lin * s)[None, :], p=[0.5 * VD_lin], tol=1e-8)
assert bvp.success
I_lin = formula_current(VG, VD_lin)
assert abs(G * bvp.p[0] / I_lin - 1) < 1e-6
uS, uD = Vp - VG, Vp - VG + VD_lin


def profile(x):
    return np.sqrt(uS**2 + (uD**2 - uS**2) * x) - uS


assert np.max(np.abs(bvp.sol(s)[0] - profile(s))) < 1e-6


# Saturation current as the largest the channel can carry at negative VD
def depletion_position(current, slices=50000):
    """Walk from the source; return x/L where holes run out, else None."""
    v = 0.0
    for i in range(slices):
        fraction = (Vp - VG + v) / Vp
        if fraction <= 0:
            return i / slices
        v -= current / G / fraction / slices
    return None


I_sat = formula_current(VG, VD_sat)
run_out = depletion_position(1.02 * abs(I_sat))
assert run_out is not None and abs(run_out - 1 / 1.02) < 1e-3
assert depletion_position(0.98 * abs(I_sat)) is None

# Transconductance from finite differences of the integrated current
step = 1e-3
gm_lin, gm_sat = -K * VD_lin, K * (Vp - VG)
for vd, gm in ((VD_lin, gm_lin), (VD_sat, gm_sat)):
    slope = (integrated_current(VG + step, vd)
             - integrated_current(VG - step, vd)) / (2 * step)
    assert abs(slope / gm - 1) < 1e-4


# Capacitance constant in the electrostatic potential: diffusion appears.
# Holes are taken as non-degenerate and cap as the electrostatic part alone;
# the size of the corrections and of the pinch-off zone depends on both.
# At this p0 degenerate statistics can change them considerably.
def contact_fraction(v, vt):
    return brentq(lambda y: Vp * (y - 1) + vt * np.log(y) - (v - VG),
                  1e-300, 2.0)


def primitive(y, vt):
    return Vp * y**2 / 2 + vt * y


def diffusion_current(vd, vt):
    return G * (primitive(contact_fraction(vd, vt), vt)
                - primitive(contact_fraction(0.0, vt), vt))


def pinch_zone(vd, vt):
    """Share of the length lying beyond the point where V = VG - Vp."""
    yS, yP, yD = (contact_fraction(v, vt) for v in (0.0, VG - Vp, vd))
    return ((primitive(yP, vt) - primitive(yD, vt))
            / (primitive(yS, vt) - primitive(yD, vt)))


def bernoulli(z):
    z = np.where(np.abs(z) < 1e-10, 1e-10, z)
    return z / np.expm1(z)


def finite_volume(vd, vt, cells=200):
    """Drift-diffusion with exponentially fitted fluxes; returns I, x/L, y."""
    yS, yD = contact_fraction(0.0, vt), contact_fraction(vd, vt)
    x = np.linspace(0, 1, cells + 1)

    def flux(inner):
        y = np.concatenate(([yS], inner, [yD]))
        phi = VG + e * p0 * (y - 1) / cap
        dz = np.diff(phi) / vt
        return vt * cells * (bernoulli(-dz) * y[1:] - bernoulli(dz) * y[:-1])

    guess = np.sqrt(yS**2 + (yD**2 - yS**2) * x)[1:-1]
    inner = fsolve(lambda q: np.diff(flux(q)), guess)
    f = flux(inner)
    assert np.ptp(f) < 1e-5 * abs(f.mean())
    return G * f.mean(), x, np.concatenate(([yS], inner, [yD]))


vt = const.k * temperature / e
I_lin_diff = diffusion_current(VD_lin, vt)
I_sat_diff = diffusion_current(VD_sat, vt)
for vd, closed in ((VD_lin, I_lin_diff), (VD_sat, I_sat_diff)):
    numeric, x_fv, y_fv = finite_volume(vd, vt)
    assert abs(numeric / closed - 1) < 5e-3
zone = pinch_zone(VD_sat, vt)
y_pinch = contact_fraction(VG - Vp, vt)
assert abs(1 - np.interp(-y_pinch, -y_fv, x_fv) - zone) < 5e-3
vt_cold = const.k * 10.0 / e
assert abs(diffusion_current(VD_sat, vt_cold) / I_sat - 1) < 0.01
zone_cold = pinch_zone(VD_sat, vt_cold)
assert zone_cold < 1e-3

# Mobility that falls as the hole density falls: mu (p/p0)^exponent
exponent = 0.5
v = np.linspace(0.0, VD_sat, 200001)
y = hole_fraction(v, VG)
mobility_ratio = trapezoid(y**(1 + exponent), v) / trapezoid(y, v)
closed_ratio = 2 / (2 + exponent) * ((Vp - VG) / Vp)**exponent
assert abs(mobility_ratio / closed_ratio - 1) < 1e-5

# Equal series resistances at source and drain
contact_specific = 1.0
R = contact_specific / width


def with_contacts(vd):
    return -brentq(lambda i: i + formula_current(VG + i * R, vd + 2 * i * R),
                   0.0, abs(formula_current(VG, vd)))


I_lin_R, I_sat_R = with_contacts(VD_lin), with_contacts(VD_sat)

# Space charge needed by the curved potential, against the hole charge
eps_r, x0, h = 10.0, 0.99, 1e-3
curvature = (profile(x0 + h) - 2 * profile(x0) + profile(x0 - h)) \
    / (h * length)**2
eps = eps_r * const.epsilon_0 / 100
neutrality = eps * abs(curvature) / (e * p0 * hole_fraction(profile(x0), VG))

# Diffusion-limited four-electron oxygen reduction on the channel area
D_ox, c_ox, layer = 2e-5, 2.5e-7, 100e-4
faraday = const.e * const.N_A
I_ox = 4 * faraday * D_ox * c_ox / layer * width * length


def percent(a, b):
    return 100 * (a / b - 1)


print(f"channel width, length: {width*1e4:.0f}, {length*1e4:.0f} um")
print(f"channel thickness: {thick*1e7:.0f} nm")
print(f"volumetric capacitance: {cap:.0f} F/cm3")
print(f"hole density p0: {p0:.2e} cm^-3")
print(f"hole mobility: {mu:.1f} cm2/Vs")
print(f"gate voltage: {VG:.2f} V")
print(f"hole charge density e p0: {e*p0:.2f} C/cm3")
print(f"undepleted conductivity: {e*p0*mu:.2f} S/cm")
print(f"pinch-off voltage Vp: {Vp:.4f} V")
print(f"prefactor K = W d mu C/L: {K*1e3:.4f} mA/V2")
print(f"undepleted conductance G: {G*1e3:.4f} mS")
print(f"saturation begins at VD: {VG-Vp:.4f} V")
print(f"source-end hole fraction: {uS/Vp:.4f}")
print(f"drain-end hole fraction at VD={VD_lin} V: {uD/Vp:.4f}")
print(f"mid-channel potential at VD={VD_lin} V: {profile(0.5):.4f} V")
print(f"current at VD={VD_lin} V: {I_lin*1e6:.2f} uA")
print(f"  same from boundary-value solution: {G*bvp.p[0]*1e6:.2f} uA")
print(f"current at VD={VD_sat} V: {I_sat*1e6:.2f} uA")
print(f"  same from density integral: "
      f"{integrated_current(VG, VD_sat)*1e6:.2f} uA")
print(f"current at VD=+{VD_pos} V: {formula_current(VG, VD_pos)*1e6:.2f} uA")
print(f"transconductance at VD={VD_lin} V: {gm_lin*1e3:.4f} mS")
print(f"transconductance at VD={VD_sat} V: {gm_sat*1e3:.4f} mS")
print(f"holes run out at x/L, 1.02 x saturation current: {run_out:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage: {vt*1e3:.2f} mV")
print(f"with diffusion, VD={VD_lin} V: {I_lin_diff*1e6:.2f} uA")
print(f"  change: {percent(I_lin_diff, I_lin):+.1f} %")
print(f"with diffusion, VD={VD_sat} V: {I_sat_diff*1e6:.2f} uA")
print(f"  change: {percent(I_sat_diff, I_sat):+.1f} %")
print(f"  finite-volume solution: {numeric*1e6:.2f} uA")
print(f"pinch-off zone, share of length: {100*zone:.2f} %")
print(f"  same at 10 K (limit check only): {100*zone_cold:.4f} %")
print(f"assumed mobility exponent: {exponent:.1f}")
print(f"  saturation current change: {100*(mobility_ratio-1):+.1f} %")
print(f"assumed contact resistance x width: {contact_specific:.1f} ohm cm")
print(f"  resistance per contact: {R:.0f} ohm")
print(f"  current change at VD={VD_lin} V: {percent(I_lin_R, I_lin):+.1f} %")
print(f"  current change at VD={VD_sat} V: {percent(I_sat_R, I_sat):+.1f} %")
print(f"assumed relative permittivity: {eps_r:.0f}")
print(f"  non-neutral charge/hole charge at x=0.99L, "
      f"VD={VD_lin} V: {neutrality:.1e}")
print(f"assumed oxygen diffusivity: {D_ox:.1e} cm2/s")
print(f"assumed oxygen concentration: {c_ox:.1e} mol/cm3")
print(f"assumed diffusion layer: {layer*1e4:.0f} um")
print(f"  oxygen-reduction current: {I_ox*1e9:.1f} nA")
print(f"  share of saturation current: {100*I_ox/abs(I_sat):.3f} %")
print(f"largest gate-drain voltage, VD={VD_sat} V: {VG-VD_sat:.2f} V")
print("all tests passed")
```

It prints:

```
channel width, length: 100, 100 um
channel thickness: 100 nm
volumetric capacitance: 40 F/cm3
hole density p0: 1.50e+20 cm^-3
hole mobility: 2.0 cm2/Vs
gate voltage: 0.20 V
hole charge density e p0: 24.03 C/cm3
undepleted conductivity: 48.07 S/cm
pinch-off voltage Vp: 0.6008 V
prefactor K = W d mu C/L: 0.8000 mA/V2
undepleted conductance G: 0.4807 mS
saturation begins at VD: -0.4008 V
source-end hole fraction: 0.6671
drain-end hole fraction at VD=-0.2 V: 0.3342
mid-channel potential at VD=-0.2 V: -0.0838 V
current at VD=-0.2 V: -48.13 uA
  same from boundary-value solution: -48.13 uA
current at VD=-0.6 V: -64.26 uA
  same from density integral: -64.26 uA
current at VD=+0.5 V: 224.33 uA
transconductance at VD=-0.2 V: 0.1600 mS
transconductance at VD=-0.6 V: 0.3207 mS
holes run out at x/L, 1.02 x saturation current: 0.9805
temperature: 298 K
thermal voltage: 25.68 mV
with diffusion, VD=-0.2 V: -50.81 uA
  change: +5.6 %
with diffusion, VD=-0.6 V: -75.86 uA
  change: +18.1 %
  finite-volume solution: -75.88 uA
pinch-off zone, share of length: 3.46 %
  same at 10 K (limit check only): 0.0158 %
assumed mobility exponent: 0.5
  saturation current change: -34.7 %
assumed contact resistance x width: 1.0 ohm cm
  resistance per contact: 100 ohm
  current change at VD=-0.2 V: -4.6 %
  current change at VD=-0.6 V: -3.1 %
assumed relative permittivity: 10
  non-neutral charge/hole charge at x=0.99L, VD=-0.2 V: 4.6e-10
assumed oxygen diffusivity: 2.0e-05 cm2/s
assumed oxygen concentration: 2.5e-07 mol/cm3
assumed diffusion layer: 100 um
  oxygen-reduction current: 19.3 nA
  share of saturation current: 0.030 %
largest gate-drain voltage, VD=-0.6 V: 0.80 V
all tests passed
```
